## Critical barrier thickness of a polarisation-induced electron gas

An Al$_x$Ga$_{1-x}$N barrier with $x$ = 0.34 and thickness $t$ lies on thick GaN. Polarisation is represented by two fixed sheets of charge per area: $-\sigma$ at the free surface and $+\sigma$ at the interface, with $\sigma>0$. Donor states at the surface can release electrons, which collect on the GaN side of the interface. The task is to find their density $n_s$ as a function of $t$, and the thickness $t_{cr}$ at which it first differs from zero.

### Model and conventions

The coordinate $z$ points from the surface, $z=0$, into the crystal, and the interface is at $z=t$. The elementary charge $q$ is positive. All energies are electron energies, and $\varepsilon$ is the absolute permittivity of the barrier. The premises are as follows.

- The structure is neutral as a whole, and the field vanishes outside the barrier, both above the surface and in the GaN. There is no charge inside the barrier.
- A donor is neutral when occupied and carries $+q$ when empty. The donor states start at a depth $E_D$ below the barrier's conduction-band edge at the surface and extend to greater depth with a constant density $n_0$ per area and energy. The distribution is at least $\sigma/(qn_0)$ wide. A single level at $E_D$ is the limit $n_0\to\infty$, with at least $\sigma/q$ donors per area.
- The conduction-band edge of GaN lies $\Delta E_c$ below that of the barrier at the interface, and $E_D>\Delta E_c$.
- The electrons in GaN form a sheet of zero thickness at the interface. They occupy one parabolic subband whose bottom coincides with the GaN band edge. With effective mass $m^*$ and two spin states, its density of states per area is $g=m^*/(\pi\hbar^2)$.
- Occupation is that of zero temperature, and no other states exchange charge.

The result to be derived is

$$
n_s=\frac{q\sigma t/\varepsilon-(E_D-\Delta E_c)}{q^2t/\varepsilon+1/n_0+1/g}\quad (t>t_{cr}),\qquad
t_{cr}=\frac{\varepsilon\,(E_D-\Delta E_c)}{q\sigma},
$$

with $n_s=0$ for $t\le t_{cr}$.

### First derivation: band diagram and a common Fermi level

Let $n$ electrons per area sit at the interface. By neutrality, $n$ donors per area are empty. The total surface charge is then $-\sigma+qn$, and the total interface charge is $\sigma-qn$. Since the field above the surface is zero, Gauss's law gives the field in the barrier, counted positive along $+z$:

$$
F=-\frac{\sigma-qn}{\varepsilon}.
$$

The band edge of an electron follows $dE_c/dz=qF$. Between the surface and the interface it therefore falls by

$$
E_c(0)-E_c(t^-)=\frac{q(\sigma-qn)t}{\varepsilon}.
$$

Crossing into GaN lowers the edge by a further $\Delta E_c$. Let $\Phi=E_c(0)-E_F$ be the surface barrier, and let $\eta$ be the height of the Fermi level $E_F$ above the GaN band edge at the interface. Adding the steps from the Fermi level to the surface band edge gives

$$
\Phi=\frac{q(\sigma-qn)t}{\varepsilon}+\Delta E_c-\eta. \tag{1}
$$

**No electrons transferred.** If $n=0$, every donor is occupied, so the Fermi level is not below the highest donor state: $\Phi\le E_D$. The subband is empty, so $\eta\le 0$. Equation (1) then requires

$$
E_D\ \ge\ \Phi\ \ge\ \frac{q\sigma t}{\varepsilon}+\Delta E_c ,
$$

which can be satisfied if and only if $t\le t_{cr}$.

**Electrons transferred.** If $n>0$, the subband is filled up to the Fermi level, so $n=g\eta$. At the surface, the donor states between depth $E_D$ and depth $\Phi$ lie above the Fermi level and are empty. Their number per area is $n=n_0(\Phi-E_D)$. Hence

$$
\eta=\frac{n}{g},\qquad \Phi=E_D+\frac{n}{n_0}. \tag{2}
$$

Inserting (2) into (1) and collecting the terms in $n$ gives

$$
\frac{q\sigma t}{\varepsilon}-(E_D-\Delta E_c)=n\left(\frac{q^2t}{\varepsilon}+\frac1{n_0}+\frac1g\right).
$$

The bracket is positive, so a solution with $n>0$ exists if and only if the left side is positive, that is for $t>t_{cr}$. Division by the bracket gives the stated $n_s$.

### Second derivation: minimum of the total energy

This route uses neither a band diagram nor a Fermi level. At zero temperature the equilibrium state is the one of lowest energy, so the energy per area $U(n)$ is written down for any transferred density $n\ge0$ and then minimised.

**Field energy.** The barrier is a parallel-plate capacitor with plate charges $\mp(\sigma-qn)$ per area. For fixed $\sigma$ and a linear dielectric, its energy per area is $(\sigma-qn)^2t/(2\varepsilon)$.

**Energy of leaving the donors.** For given $n$ the energy is lowest if the shallowest donors are emptied first. After $n'$ electrons per area have left, the next one starts from depth $E_D+n'/n_0$. Apart from the field energy already counted, raising the electrons to the barrier's band edge costs

$$
\int_0^n\left(E_D+\frac{n'}{n_0}\right)dn'=E_Dn+\frac{n^2}{2n_0}.
$$

**Energy in GaN.** Each electron gains $\Delta E_c$ on passing to the GaN band edge. The subband is filled up to the kinetic energy $n/g$, which costs

$$
\int_0^{n/g} g\,e\,de=\frac{n^2}{2g}.
$$

The sum is

$$
U(n)=\frac{(\sigma-qn)^2t}{2\varepsilon}+(E_D-\Delta E_c)\,n+\frac{n^2}{2n_0}+\frac{n^2}{2g}. \tag{3}
$$

Its first and second derivatives are

$$
U'(n)=-\frac{q(\sigma-qn)t}{\varepsilon}+E_D-\Delta E_c+\frac n{n_0}+\frac ng,
\qquad
U''=K\equiv\frac{q^2t}{\varepsilon}+\frac1{n_0}+\frac1g>0 .
$$

Thus $U$ is a parabola that opens upwards. Its slope at the boundary $n=0$ is

$$
U'(0)=E_D-\Delta E_c-\frac{q\sigma t}{\varepsilon}.
$$

For $t\le t_{cr}$ this slope is not negative. The energy then increases for all $n>0$, and the minimum lies at $n=0$. For $t>t_{cr}$ the slope is negative, and the minimum lies where $U'(n)=0$, at $n_s=-U'(0)/K$. This is the stated result. Completing the square,

$$
U(n)=U(n_s)+\tfrac12K\,(n-n_s)^2,
$$

shows that this minimum is unique.

### Limiting forms and the surface barrier

With the length

$$
t_s=\frac{\varepsilon}{q^2}\left(\frac1{n_0}+\frac1g\right)
$$

the density above threshold takes the compact form

$$
q\,n_s=\sigma\,\frac{t-t_{cr}}{t+t_s}. \tag{4}
$$

For a single donor level, $1/n_0=0$. If the filling energy $\eta$ is neglected as well, then $1/g=0$ and $t_s=0$, and (4) becomes

$$
q\,n_s=\sigma\left(1-\frac{t_{cr}}{t}\right).
$$

Neither $n_0$ nor $g$ enters $t_{cr}$, because both terms vanish with $n$. Above threshold, they lower the density through $t_s>0$. For $t\to\infty$, $n_s$ approaches $\sigma/q$ from below in every case.

The two donor models differ in the surface barrier. For a single level, (2) gives $\Phi=E_D$ at every $t>t_{cr}$, so the barrier is pinned. For spread donors,

$$
\frac{d\Phi}{dt}=\frac1{n_0}\frac{dn_s}{dt}=\frac{\sigma}{qn_0}\,\frac{t_{cr}+t_s}{(t+t_s)^2}>0 ,
$$

so the barrier rises with thickness, from $E_D$ at threshold towards $E_D+\sigma/(qn_0)$.

### Numerical example

The donor depth is $E_D$ = 1.65 eV. The barrier permittivity is assumed equal to that of GaN along the $c$ axis, 10.4 $\varepsilon_0$ (compiled value for 300 K, Ioffe Institute). The other parameters are assumed: $\sigma/q$ = 1.8 × 10¹³ $\mathrm{cm^{-2}}$, $\Delta E_c$ = 0.5 eV, $n_0$ = 2 × 10¹³ $\mathrm{eV^{-1}\,cm^{-2}}$ and $m^*$ = 0.2 electron masses. The numbers below are therefore those of the model.

The critical thickness is $t_{cr}$ = 3.67 nm. The density of states is $g$ = 8.35 × 10¹³ $\mathrm{eV^{-1}\,cm^{-2}}$, and $t_s$ = 3.56 nm. The table compares a single level with $\eta$ neglected and spread donors with $\eta$ included.

| $t$ (nm) | $n_s$, single level, $\eta$ neglected ($\mathrm{cm^{-2}}$) | $n_s$, spread donors ($\mathrm{cm^{-2}}$) | $\Phi$, spread donors (eV) |
|---|---|---|---|
| 5 | 4.78 × 10¹² | 2.79 × 10¹² | 1.79 |
| 10 | 1.14 × 10¹³ | 8.40 × 10¹² | 2.07 |
| 20 | 1.47 × 10¹³ | 1.25 × 10¹³ | 2.27 |
| 40 | 1.63 × 10¹³ | 1.50 × 10¹³ | 2.40 |

Equation (1) can be checked for spread donors at $t$ = 20 nm. The band edge falls by 1.92 eV across the barrier, and the filling energy is $\eta$ = 0.149 eV. The fall plus $\Delta E_c$ minus $\eta$ is 2.27 eV, equal to the value of $\Phi$ in the table. For large $t$ the surface barrier tends to 2.55 eV.

### What each route assumes

Both routes rest on the premises listed at the start: two fixed polarisation sheets, a field confined to the barrier, a constant donor density per energy, and a thin electron sheet with a constant density of states. They use these premises differently.

**The band-diagram route** assumes that surface donors and interface electrons share one Fermi level, which requires that they can exchange electrons. It uses Gauss's law in the final state alone. If $\sigma$ depended on $n$, equation (1) would still hold with the final value $\sigma(n)$, and it would have to be solved together with that dependence. At non-zero temperature, the sharp occupations in (2) are replaced by thermal ones.

**The energy route** assumes that the structure can reach its state of lowest energy at fixed total electron number. It compares states with different $n$, so (3) needs $\sigma$ and $\varepsilon$ to stay constant during the transfer. If $\sigma$ changed with $n$, the energy of that change would have to be added. In return, the positive curvature $K$ proves that the solution is a minimum. At non-zero temperature, the Helmholtz free energy takes the place of $U$.

The routes meet in the condition $U'(n)=0$. It states that the energy needed to take one more electron from the donors to the top of the filled subband is zero, which is the equality of Fermi levels expressed by (1) and (2).